# The Hanle effect: precessing and decaying alignment in resonance fluorescence: a program that tests the result

```python
"""Hanle effect of a J=0 -> J=1 -> J=0 transition.

Result under test: light polarised along x excites the atom, the field B is
along z, and fluorescence is viewed along z. With X = 2*omega_L*tau,
  P = (I_0 - I_90)/(I_0 + I_90)     = 1/(1 + X^2)
  R = (I_45 - I_135)/(I_45 + I_135) = X/(1 + X^2)
omega_L = g*mu_B*B/hbar is the Larmor frequency, tau the lifetime, and I_a the
intensity behind a linear analyser at angle a from x towards y. Excitation is
weak and spectrally flat. Model tests use tau = 1. The example is Be 2s2p 1P1,
with a frozen 1s core and full CI for the two valence electrons. Nuclear spin
is left out, so the Be signals hold for a spinless nucleus, not for natural 9Be.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, expm, solve_sylvester
from scipy.optimize import brentq, minimize_scalar
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan
from pyscf import ao2mo, gto, mcscf, scf

HALF = Rational(1, 2)
X_AXIS, Y_AXIS, Z_AXIS = np.eye(3)


def projections(J):
    return [J - i for i in range(int(2 * J) + 1)]


def dipole(J_low, J_up):
    """Cartesian dipole matrices, rows = upper states, columns = lower."""
    D = {}
    for q in (-1, 0, 1):
        D[q] = np.array([[float(clebsch_gordan(J_low, 1, J_up, ml, q, mu))
                          for ml in projections(J_low)]
                         for mu in projections(J_up)])
    return np.array([(D[-1] - D[1]) / np.sqrt(2),
                     1j * (D[-1] + D[1]) / np.sqrt(2), D[0] + 0j])


def steady_state(D, J_up, larmor, polarisation):
    """Solve i[H,rho] + rho = source for tau = 1."""
    M = np.einsum('a,aij->ij', polarisation, D)
    source = M @ M.conj().T / M.shape[1]
    H = larmor * np.diag([float(m) for m in projections(J_up)])
    one = np.eye(len(H))
    return solve_sylvester(1j * H + one / 2, -1j * H + one / 2, source)


def intensity(rho, D, analyser):
    M = np.einsum('a,aij->ij', analyser, D)
    return np.trace(rho @ M @ M.conj().T).real


def analyser(angle):
    return np.array([np.cos(angle), np.sin(angle), 0.0])


def signals(rho, D):
    I = [intensity(rho, D, analyser(k * np.pi / 4)) for k in range(4)]
    return (I[0] - I[2]) / (I[0] + I[2]), (I[1] - I[3]) / (I[1] + I[3])


D01 = dipole(Rational(0), Rational(1))
D_half = dipole(HALF, 3 * HALF)


def hanle(larmor):
    return signals(steady_state(D01, Rational(1), larmor, X_AXIS), D01)


# Every multipole component follows 1/(1 + i q omega_L tau), also for J = 3/2.
general_light = np.array([0.6, 0.5j, 0.4 + 0.2j])
for J, D in ((Rational(1), D01), (3 * HALF, D_half)):
    w = 0.83
    rho_0 = steady_state(D, J, 0.0, general_light)
    rho_B = steady_state(D, J, w, general_light)
    for k in range(3):
        for q in range(-k, k + 1):
            T = np.array([[float((-1)**int(J - n)
                                 * clebsch_gordan(J, J, k, m, -n, q))
                           for n in projections(J)] for m in projections(J)])
            before, after = np.trace(T.T @ rho_0), np.trace(T.T @ rho_B)
            assert abs(before) > 1e-4
            assert abs(after - before / (1 + 1j * q * w)) < 1e-11

# Signals from the matrix equation against the two closed forms.
for w in (-1.7, -0.4, 0.0, 0.3, 0.5, 2.2):
    X = 2 * w
    P, R = hanle(w)
    assert abs(P - 1 / (1 + X**2)) < 1e-11
    assert abs(R - X / (1 + X**2)) < 1e-11
    axis = 0.5 * np.arctan2(R, P)
    assert abs(axis - 0.5 * np.arctan(X)) < 1e-11
    assert abs(np.hypot(P, R) - 1 / np.sqrt(1 + X**2)) < 1e-11

half_width = brentq(lambda w: hanle(w)[0] - 0.5 * hanle(0.0)[0], 0.01, 3)
peak = minimize_scalar(lambda w: -hanle(w)[1], bounds=(0.01, 3),
                       method='bounded', options={'xatol': 1e-9})
assert abs(2 * half_width - 1) < 1e-9
assert abs(2 * peak.x - 1) < 1e-5 and abs(peak.fun + 0.5) < 1e-9

# Time picture and frequency picture, each integrated numerically.
w_test = 0.65
X_test = 2 * w_test
m_values = np.array([1.0, 0.0, -1.0])
state_x = D01[0][:, 0] / np.linalg.norm(D01[0][:, 0])
state_y = D01[1][:, 0] / np.linalg.norm(D01[1][:, 0])
for angle in (0.0, 0.4, np.pi / 4, 1.9):
    state_a = np.cos(angle) * state_x + np.sin(angle) * state_y

    def delayed(t):
        psi = expm(-1j * w_test * t * np.diag(m_values)) @ state_x
        return np.exp(-t) * abs(np.vdot(state_a, psi))**2

    def scattered(freq):
        green = 1 / (freq - m_values * w_test + 0.5j)
        return abs(np.vdot(state_a, green * state_x))**2 / (2 * np.pi)

    expected = 0.5 * (1 + (np.cos(2 * angle) + X_test * np.sin(2 * angle))
                      / (1 + X_test**2))
    assert abs(quad(delayed, 0, 40, limit=200)[0] - expected) < 1e-7
    assert abs(quad(scattered, -np.inf, np.inf, limit=300)[0]
               - expected) < 1e-6

# Monochromatic resonant light: rotation without depolarisation.
psi_mono = state_x / (-m_values * w_test + 0.5j)
rho_mono = np.outer(psi_mono, psi_mono.conj())
P_mono, R_mono = signals(rho_mono, D01)
assert abs(P_mono - (1 - X_test**2) / (1 + X_test**2)) < 1e-11
assert abs(np.hypot(P_mono, R_mono) - 1) < 1e-11

# Other viewing directions.
rho_test = steady_state(D01, Rational(1), w_test, X_AXIS)
rho_zero = steady_state(D01, Rational(1), 0.0, X_AXIS)
scale = intensity(rho_zero, D01, X_AXIS)
along_y = intensity(rho_test, D01, X_AXIS) / scale
along_x = intensity(rho_test, D01, Y_AXIS) / scale
L_test = 1 / (1 + X_test**2)
assert abs(along_y - (1 + L_test) / 2) < 1e-11
assert abs(along_x - (1 - L_test) / 2) < 1e-11
assert abs(intensity(rho_test, D01, Z_AXIS)) < 1e-12

# Another transition, 1/2 -> 3/2 -> 1/2: only the amplitude changes.
P0_half = signals(steady_state(D_half, 3 * HALF, 0.0, X_AXIS), D_half)[0]
P_half, R_half = signals(
    steady_state(D_half, 3 * HALF, w_test, X_AXIS), D_half)
assert abs(P_half - P0_half * L_test) < 1e-11
assert abs(R_half - P0_half * X_test * L_test) < 1e-11

# Beryllium: Hartree-Fock core and full CI of two valence electrons.
ratio = 2.5
n_s, n_p, n_d = 14, 8, 4
start_sp, start_d = 0.015, 0.04
basis = [[0, [start_sp * ratio**k, 1.0]] for k in range(n_s)]
basis += [[1, [start_sp * ratio**k, 1.0]] for k in range(n_p)]
basis += [[2, [start_d * ratio**k, 1.0]] for k in range(n_d)]
mol = gto.M(atom='Be 0 0 0', basis={'Be': basis}, verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
core, val = mf.mo_coeff[:, :1], mf.mo_coeff[:, 1:]
n = val.shape[1]
dm_core = 2 * core @ core.T
h_ao = mf.get_hcore()
v_core = mf.get_veff(mol, dm_core)
E_core = 0.5 * np.sum(dm_core * (2 * h_ao + v_core))
h = val.T @ (h_ao + v_core) @ val
eri = ao2mo.restore(1, ao2mo.kernel(mol.intor('int2e', aosym='s8'), val), n)

# Singlet pairs: symmetric products of two spatial orbitals.
a, b = np.triu_indices(n)
norm = np.where(a == b, 0.5, np.sqrt(0.5))
one = np.eye(n)


def pair_element(i, j, k, l):
    return h[i, k] * one[j, l] + one[i, k] * h[j, l] + eri[i, k, j, l]


i, j, k, l = a[:, None], b[:, None], a[None, :], b[None, :]
H_pair = 2 * np.outer(norm, norm) * (pair_element(i, j, k, l)
                                     + pair_element(i, j, l, k))
energies, vectors = eigh(H_pair, subset_by_index=[0, 4])


def pair_matrix(v):
    C = np.zeros((n, n))
    C[a, b] += norm * v
    C[b, a] += norm * v
    return C


C = [pair_matrix(vectors[:, s]) for s in range(4)]
assert np.ptp(energies[1:4]) < 1e-7 and energies[4] - energies[3] > 1e-3
cas = mcscf.CASCI(mf, n, 2)
cas.verbose = 0
cas.kernel()
assert abs(cas.e_tot - (energies[0] + E_core)) < 1e-6

omega = energies[1:4].mean() - energies[0]
z_op = val.T @ mol.intor('int1e_r')[2] @ val
grad_op = val.T @ mol.intor('int1e_ipovlp')[2] @ val
d2 = sum((2 * np.trace(C[0].T @ z_op @ C[s]))**2 for s in (1, 2, 3))
g2 = sum((2 * np.trace(C[0].T @ grad_op @ C[s]))**2 for s in (1, 2, 3))
f_length, f_velocity = 2 * omega * d2, 2 * g2 / omega
# The frozen core's nonlocal exchange prevents exact gauge agreement.
assert abs(f_velocity / f_length - 1) < 0.10

alpha = const.fine_structure
A_rate = 4 / 3 * alpha**3 * omega**3 * d2
# Golden-rule rate per solid angle, summed over polarisation and integrated.
A_angular = quad(lambda th: 2 * np.pi * np.sin(th) * alpha**3 * omega**3
                 / (2 * np.pi) * d2 * np.sin(th)**2, 0, np.pi)[0]
assert abs(A_angular / A_rate - 1) < 1e-10
tau_au = 1 / A_rate
tau = tau_au * const.value('atomic unit of time')
mu_B = const.value('Bohr magneton')
g_factor = 1.0
B_half = const.hbar / (2 * g_factor * mu_B * tau)
B_half_au = 1 / (g_factor * tau_au)
B_unit = const.value('atomic unit of mag. flux density')
assert abs(B_half_au * B_unit / B_half - 1) < 1e-7

print(f"Half width found numerically, 2 omega_L tau: {2*half_width:.6f}")
print(f"Rotation maximum found at 2 omega_L tau: {2*peak.x:.5f}")
print(f"Rotation maximum value: {-peak.fun:.6f}")
print(f"Comparison point, X = 2 omega_L tau: {X_test:.2f}")
print(f"  broadband P: {hanle(w_test)[0]:.4f}")
print(f"  broadband R: {hanle(w_test)[1]:.4f}")
print(f"  monochromatic resonant P: {P_mono:.4f}")
print(f"  monochromatic resonant R: {R_mono:.4f}")
print(f"  relative intensity viewed along y: {along_y:.4f}")
print(f"  relative intensity viewed along x: {along_x:.4f}")
print(f"Zero-field P for 1/2 -> 3/2 -> 1/2: {P0_half:.4f}")
print("Be 2s2p 1P1, frozen 1s core, two-electron full CI")
print(f"Basis shells s, p, d: {n_s}, {n_p}, {n_d}; ratio {ratio}")
print(f"Smallest exponents s and p, d: {start_sp}, {start_d} bohr^-2")
print(f"Valence orbitals: {n}; singlet pair functions: {len(a)}")
print(f"Hartree-Fock energy: {mf.e_tot:.6f} hartree")
print(f"CI ground energy: {energies[0]+E_core:.6f} hartree")
print(f"Excitation energy omega: {omega:.6f} hartree")
print(f"Squared dipole component d^2: {d2:.4f} e^2 bohr^2")
print(f"Oscillator strength, length form: {f_length:.4f}")
print(f"Oscillator strength, velocity form: {f_velocity:.4f}")
print(f"Decay rate A: {A_rate:.4e} atomic units")
print(f"Lifetime tau: {tau_au:.4e} atomic units = {tau*1e9:.4f} ns")
print(f"Lande factor g: {g_factor:.1f}")
print(f"Half-width field: {B_half_au:.4e} atomic units"
      f" = {B_half*1e3:.4f} mT")
print("Be signals, no nuclear spin: B (mT), X, P, R, axis angle (degrees)")
for B_mT in (0.0, 1.0, 2.0, 5.0, 10.0, 20.0):
    w = g_factor * mu_B * B_mT * 1e-3 * tau / const.hbar
    P, R = hanle(w)
    angle = np.degrees(0.5 * np.arctan2(R, P))
    print(f"  {B_mT:5.1f}  {2*w:.4f}  {P:.4f}  {R:.4f}  {angle:.2f}")
print("every check passed")
```

Output:

```
Half width found numerically, 2 omega_L tau: 1.000000
Rotation maximum found at 2 omega_L tau: 1.00000
Rotation maximum value: 0.500000
Comparison point, X = 2 omega_L tau: 1.30
  broadband P: 0.3717
  broadband R: 0.4833
  monochromatic resonant P: -0.2565
  monochromatic resonant R: 0.9665
  relative intensity viewed along y: 0.6859
  relative intensity viewed along x: 0.3141
Zero-field P for 1/2 -> 3/2 -> 1/2: 0.6000
Be 2s2p 1P1, frozen 1s core, two-electron full CI
Basis shells s, p, d: 14, 8, 4; ratio 2.5
Smallest exponents s and p, d: 0.015, 0.04 bohr^-2
Valence orbitals: 57; singlet pair functions: 1653
Hartree-Fock energy: -14.572653 hartree
CI ground energy: -14.618538 hartree
Excitation energy omega: 0.195944 hartree
Squared dipole component d^2: 3.5784 e^2 bohr^2
Oscillator strength, length form: 1.4023
Oscillator strength, velocity form: 1.4463
Decay rate A: 1.3948e-08 atomic units
Lifetime tau: 7.1693e+07 atomic units = 1.7342 ns
Lande factor g: 1.0
Half-width field: 1.3948e-08 atomic units = 3.2786 mT
Be signals, no nuclear spin: B (mT), X, P, R, axis angle (degrees)
    0.0  0.0000  1.0000  0.0000  0.00
    1.0  0.3050  0.9149  0.2790  8.48
    2.0  0.6100  0.7288  0.4446  15.69
    5.0  1.5250  0.3007  0.4586  28.37
   10.0  3.0501  0.0971  0.2960  35.92
   20.0  6.1002  0.0262  0.1596  40.35
every check passed
```
